# Why a thicker steady paralinear scale need not slow metal recession: a numerical check

```python
"""Paralinear oxidation: does a thicker steady scale mean slower metal recession?
Result under test: dx/dt = k/x - v has steady thickness k/v, while the metal
recedes at v/beta, independent of k. At equal v the scale with larger k is
thicker and has always lost MORE metal, by (difference in thickness)/beta.
x: scale thickness (um); k: parabolic constant (um^2/h), x^2 = 2kt if v = 0;
v: oxide evaporated (um/h); beta: oxide volume per metal volume; t: time (h).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp, quad
from scipy.special import lambertw

k_A, k_B, v, beta = 0.1, 0.4, 0.01, 2.0
t_end = 40000.0
s_start = 1e-4  # square root of the starting time, h^(1/2)


def thickness_formula(t, k, evap):
    theta = t * evap**2 / k
    return k / evap * (1 + lambertw(-np.exp(-1 - theta)).real)


def integrate_scale(k, evap, t_last):
    """Integrate the rate law in s = sqrt(t), which removes the singular start."""
    sol = solve_ivp(lambda s, x: 2 * s * (k / x - evap),
                    (s_start, np.sqrt(t_last)), [np.sqrt(2 * k) * s_start],
                    method="DOP853", rtol=1e-10, atol=1e-13, dense_output=True)
    assert sol.success
    return lambda t: sol.sol(np.sqrt(t))[0]


# Flux through a layer whose diffusivity depends on composition
def diffusivity(c):
    return 1 + 3 * c


conductance = quad(diffusivity, 0, 1)[0]
for length in (1.0, 4.0):
    z = np.linspace(0, length, 41)
    layer = solve_bvp(lambda z, q: np.vstack((-q[1] / diffusivity(q[0]), 0 * q[1])),
                      lambda left, right: np.array([left[0] - 1, right[0]]),
                      z, np.vstack((1 - z / length, np.ones_like(z) / length)),
                      tol=1e-8)
    assert layer.success
    assert abs(layer.y[1, 0] * length / conductance - 1) < 1e-5

# Thickness history: numerical integration against the closed form
x_A = integrate_scale(k_A, v, t_end)
x_B = integrate_scale(k_B, v, t_end)
times = np.array([100.0, 1000.0, 5000.0, 20000.0, 40000.0])
for k, x_num in ((k_A, x_A), (k_B, x_B)):
    assert np.allclose(x_num(times), thickness_formula(times, k, v), rtol=1e-6)


# Metal loss by summing the oxidation rate, against the balance (x + v t)/beta
def metal_loss(k, x_num, t):
    integral = quad(lambda s: 2 * s * k / x_num(s * s), s_start, np.sqrt(t),
                    epsabs=1e-7, epsrel=1e-8, limit=400)[0]
    return (np.sqrt(2 * k) * s_start + integral) / beta


loss_A = np.array([metal_loss(k_A, x_A, t) for t in times])
loss_B = np.array([metal_loss(k_B, x_B, t) for t in times])
assert np.allclose(loss_A, (thickness_formula(times, k_A, v) + v * times) / beta,
                   rtol=1e-5)
assert np.allclose(loss_B, (thickness_formula(times, k_B, v) + v * times) / beta,
                   rtol=1e-5)
excess_limit = (k_B - k_A) / (beta * v)
assert abs((loss_B - loss_A)[-1] / excess_limit - 1) < 1e-3

# The thicker scale recedes faster at all finite times; the ratio goes 2 -> 1
scan = np.logspace(-2, np.log10(t_end * 0.999), 400)
rate_ratio = (k_B / x_B(scan)) / (k_A / x_A(scan))
assert np.all(x_B(scan) > x_A(scan))
assert np.all(rate_ratio > 1)
assert abs(rate_ratio[0] - 2) < 0.005 and abs(rate_ratio[-1] - 1) < 1e-4
rate_A = k_A / (beta * x_A(times))
rate_B = k_B / (beta * x_B(times))
steady_rate = v / beta
assert abs(rate_A[-1] / steady_rate - 1) < 1e-4
assert abs(rate_B[-1] / steady_rate - 1) < 1e-4

# Time at which the recession rate is one percent above its steady value
X_one = 1 / 1.01
theta_one = -X_one - np.log(1 - X_one)
near_A, near_B = theta_one * k_A / v**2, theta_one * k_B / v**2
for k, x_num, t in ((k_A, x_A, near_A), (k_B, x_B, near_B)):
    assert abs(k / (beta * x_num(t)) / steady_rate - 1.01) < 1e-5

# Control: same k as A, slower evaporation, same final thickness as B
v_C = v / 4
t_C = 20 * k_A / v_C**2
x_C = integrate_scale(k_A, v_C, t_C)(t_C)
rate_C = k_A / (beta * x_C)
assert abs(x_C / (k_B / v) - 1) < 1e-5
assert abs(rate_C / steady_rate - 0.25) < 1e-5

# Interface reaction in series with transport through the scale
h_int = 1.0  # um/h
x_int = []
for k in (k_A, k_B):
    run = solve_ivp(lambda t, x: 1 / (x / k + 1 / h_int) - v, (0, 80000), [0.0],
                    method="LSODA", rtol=1e-9, atol=1e-11)
    assert run.success
    x_last = run.y[0, -1]
    assert abs(x_last / (k * (1 / v - 1 / h_int)) - 1) < 1e-5
    assert abs(1 / (x_last / k + 1 / h_int) / v - 1) < 1e-5
    x_int.append(x_last)

# Gas film, SI units; rough inputs for chromia in moist oxygen
temperature = 1273.0
molar_volume = 29e-6      # m^3 per mol of Cr2O3
film, D_gas = 5e-3, 2e-4  # m, m^2/s
p_oxygen = 0.2 * const.atm
to_si = 1e-6 / 3600       # um/h to m/s
oxide_flux = v * to_si / molar_volume
vapour_pressure = 2 * oxide_flux * film * const.R * temperature / D_gas
oxygen_supply = D_gas * p_oxygen / (const.R * temperature * film)
oxygen_steady = 3 * oxide_flux / oxygen_supply
growth_1h = k_B / x_B(1.0)
oxygen_1h = 1.5 * (growth_1h + v) * to_si / molar_volume / oxygen_supply
retreat_A = loss_A[-1] - x_A(t_end)
retreat_B = loss_B[-1] - x_B(t_end)
film_difference = abs(retreat_A - retreat_B) * 1e-6 / film

# Reaction heat lost by radiation, and a temperature mismatch of specimens
heat_oxide = 1.1e6        # J/mol, rough
heating = (growth_1h * to_si / molar_volume * heat_oxide
           / (4 * const.Stefan_Boltzmann * temperature**3))
E_evap, mismatch = 60e3, 5.0  # J/mol rough, K
evap_change = np.exp(E_evap / const.R
                     * (1 / temperature - 1 / (temperature + mismatch))) - 1

# Elastic energy on cooling: full isotropic elasticity with a free outer face
young, poisson = 250e9, 0.3
expansion_difference, cooling = 2e-6, 980.0
strain = expansion_difference * cooling
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
stiffness = lame * np.ones((3, 3)) + 2 * shear * np.eye(3)
normal = -(stiffness[2, 0] + stiffness[2, 1]) * strain / stiffness[2, 2]
strains = np.array([strain, strain, normal])
energy_density = 0.5 * strains @ stiffness @ strains
assert abs(energy_density / (young * strain**2 / (1 - poisson)) - 1) < 1e-10
fracture_energy = 10.0    # J/m^2, rough
x_critical = fracture_energy / energy_density * 1e6

print(f"k_A, k_B = {k_A:.2f}, {k_B:.2f} um^2/h")
print(f"evaporation v = {v:.3f} um/h; beta = {beta:.1f}")
print(f"steady thickness A, B = {k_A/v:.1f}, {k_B/v:.1f} um")
print(f"steady resistance x/k A, B = {k_A/v/k_A:.1f}, {k_B/v/k_B:.1f} h/um")
print(f"steady recession rate, both = {steady_rate:.5f} um/h")
print(f"same rate per 8760 h year = {steady_rate*8760:.1f} um/year")
print(f"time scale tau A, B = {k_A/v**2:.0f}, {k_B/v**2:.0f} h")
print("thickness: t (h), x_A (um), x_B (um)")
for t in times:
    print(f"  {t:.0f}  {x_A(t):.3f}  {x_B(t):.3f}")
print("recession rate: t (h), A (um/h), B (um/h), B/A")
for t, a, b in zip(times, rate_A, rate_B):
    print(f"  {t:.0f}  {a:.6f}  {b:.6f}  {b/a:.4f}")
print("metal lost: t (h), A (um), B (um), B-A (um)")
for t, a, b in zip(times, loss_A, loss_B):
    print(f"  {t:.0f}  {a:.3f}  {b:.3f}  {b-a:.3f}")
print(f"limiting excess loss B-A = {excess_limit:.2f} um")
print(f"rate ratio B/A at {scan[0]:.2f} h = {rate_ratio[0]:.4f}")
print(f"rate within 1%: A, B after {near_A:.0f}, {near_B:.0f} h")
print(f"control C: k = {k_A:.2f} um^2/h, v = {v_C:.4f} um/h")
print(f"control C: thickness {x_C:.2f} um, recession {rate_C:.5f} um/h")
print(f"interface constant h = {h_int:.1f} um/h")
print(f"thickness with interface step A, B = {x_int[0]:.2f}, {x_int[1]:.2f} um")
print(f"excess loss with interface step = {(x_int[1]-x_int[0])/beta:.2f} um")
print(f"temperature = {temperature:.0f} K; O2 pressure = {p_oxygen/1000:.1f} kPa")
print(f"oxide molar volume = {molar_volume*1e6:.0f} cm^3/mol")
print(f"gas film = {film*1000:.1f} mm; gas diffusivity = {D_gas*1e4:.1f} cm^2/s")
print(f"vapour pressure needed for v = {vapour_pressure:.4f} Pa")
print(f"O2 demand/supply, steady = {oxygen_steady:.2e}")
print(f"O2 demand/supply, B at 1 h = {oxygen_1h:.2e}")
print(f"outer-face retreat at 40000 h A, B = {retreat_A:.1f}, {retreat_B:.1f} um")
print(f"retreat difference/gas film = {100*film_difference:.2f} %")
print(f"reaction heat = {heat_oxide/1000:.0f} kJ/mol; heating at 1 h = {heating:.4f} K")
print(f"evaporation activation energy = {E_evap/1000:.0f} kJ/mol")
print(f"evaporation change for {mismatch:.0f} K mismatch = {100*evap_change:.2f} %")
print(f"Young modulus = {young/1e9:.0f} GPa; Poisson ratio = {poisson:.1f}")
print(f"expansion difference = {expansion_difference*1e6:.1f} ppm/K")
print(f"cooling = {cooling:.0f} K; mismatch strain = {100*strain:.3f} %")
print(f"stored energy A, B = {energy_density*k_A/v*1e-6:.1f}, "
      f"{energy_density*k_B/v*1e-6:.1f} J/m^2")
print(f"interface fracture energy = {fracture_energy:.0f} J/m^2")
print(f"thickness at which energies match = {x_critical:.1f} um")
print("tests ok")
```

Output:

```
k_A, k_B = 0.10, 0.40 um^2/h
evaporation v = 0.010 um/h; beta = 2.0
steady thickness A, B = 10.0, 40.0 um
steady resistance x/k A, B = 100.0, 100.0 h/um
steady recession rate, both = 0.00500 um/h
same rate per 8760 h year = 43.8 um/year
time scale tau A, B = 1000, 4000 h
thickness: t (h), x_A (um), x_B (um)
  100  3.832  8.290
  1000  8.414  22.049
  5000  9.975  35.253
  20000  10.000  39.901
  40000  10.000  39.999
recession rate: t (h), A (um/h), B (um/h), B/A
  100  0.013049  0.024124  1.8488
  1000  0.005942  0.009071  1.5264
  5000  0.005012  0.005673  1.1318
  20000  0.005000  0.005012  1.0025
  40000  0.005000  0.005000  1.0000
metal lost: t (h), A (um), B (um), B-A (um)
  100  2.416  4.645  2.229
  1000  9.207  16.024  6.817
  5000  29.988  42.626  12.639
  20000  105.000  119.950  14.950
  40000  205.000  220.000  15.000
limiting excess loss B-A = 15.00 um
rate ratio B/A at 0.01 h = 1.9985
rate within 1%: A, B after 3625, 14500 h
control C: k = 0.10 um^2/h, v = 0.0025 um/h
control C: thickness 40.00 um, recession 0.00125 um/h
interface constant h = 1.0 um/h
thickness with interface step A, B = 9.90, 39.60 um
excess loss with interface step = 14.85 um
temperature = 1273 K; O2 pressure = 20.3 kPa
oxide molar volume = 29 cm^3/mol
gas film = 5.0 mm; gas diffusivity = 2.0 cm^2/s
vapour pressure needed for v = 0.0507 Pa
O2 demand/supply, steady = 3.75e-06
O2 demand/supply, B at 1 h = 8.64e-05
outer-face retreat at 40000 h A, B = 195.0, 180.0 um
retreat difference/gas film = 0.30 %
reaction heat = 1100 kJ/mol; heating at 1 h = 0.0101 K
evaporation activation energy = 60 kJ/mol
evaporation change for 5 K mismatch = 2.24 %
Young modulus = 250 GPa; Poisson ratio = 0.3
expansion difference = 2.0 ppm/K
cooling = 980 K; mismatch strain = 0.196 %
stored energy A, B = 13.7, 54.9 J/m^2
interface fracture energy = 10 J/m^2
thickness at which energies match = 7.3 um
tests ok
```
